# Why full-rate electron-electron collisions with both partners updated count double: verification in Python

```python
"""
Result under test: if every electron draws electron-electron collisions at its
full rate Gamma_i and both partners are updated, each electron collides at
2*Gamma_i; drawing at Gamma_i/2 restores Gamma_i.
Symbols: K(G) = pair rate coefficient (m^3/s), G = |k_i - k_j|,
beta = inverse Debye length, R = n*max(K) = constant upper bound of the rate.
Inside the simulation wave vectors are in units of beta and times in 1/R.
Model: parabolic band, static screening, Born approximation, direct term only.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.spatial.distance import cdist
from scipy.special import spherical_jn, spherical_yn

rng = np.random.default_rng(20241)

# Round inputs, regime of the central valley of n-type GaAs (rough values)
mass_ratio, eps_r, density_cm3 = 0.067, 12.9, 1.0e17
T_mean, T_x, T_perp, T_lattice = 600.0, 1000.0, 400.0, 300.0
m = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0
n = density_cm3 * 1e6
kT = sc.k * T_mean
beta = math.sqrt(n * sc.e**2 / (eps * kT))
sigma = math.sqrt(m * kT) / sc.hbar / beta      # thermal k per axis / beta


def pair_coefficient(G):
    """Closed form of K, G in 1/m."""
    return (m * sc.e**4 * G
            / (4 * math.pi * sc.hbar**3 * eps**2 * beta**2 * (G**2 + beta**2)))


def golden_rule(G):
    """K from the golden rule, angular integral done numerically."""
    k_rel, mu = G / 2, m / 2
    angular = quad(lambda c: 2 * math.pi
                   / (1 + 2 * (k_rel / beta)**2 * (1 - c))**2,
                   -1, 1, limit=200)[0]
    potential = sc.e**2 / (eps * beta**2)
    states = mu * k_rel / (sc.hbar**2 * (2 * math.pi)**3)
    return 2 * math.pi / sc.hbar * states * potential**2 * angular


K_max = pair_coefficient(beta)
for ratio in (0.3, 0.8, 1.0, 1.3, 4.0, 10.0):
    numeric = golden_rule(ratio * beta)
    assert abs(numeric / pair_coefficient(ratio * beta) - 1) < 1e-6
    assert numeric <= K_max * (1 + 1e-6)
R = n * K_max * 1e-12                           # 1/ps


def acceptance(G):
    return 2 * G / (1 + G**2)


# ---- Mean physical rate from a Maxwellian of relative wave vectors
s_rel = math.sqrt(2) * sigma
mean_acc = quad(lambda g: acceptance(g) * math.sqrt(2 / math.pi) * g**2
                / s_rel**3 * math.exp(-g**2 / (2 * s_rel**2)),
                0, 10 * s_rel, limit=200)[0]

# ---- Participation counts on a fixed set of electrons
N_fixed = 1500
k_fixed = rng.normal(0, sigma, (N_fixed, 3))
distance = cdist(k_fixed, k_fixed)
pair_acc = acceptance(distance)                 # zero on the diagonal
true_rate = pair_acc.sum(axis=1) / (N_fixed - 1)
assert abs(true_rate.mean() / mean_acc - 1) < 0.06   # finite sample


def draw_pairs(count, duration, factor):
    """Own Poisson clock for each electron; independent uniform event times
    make every time order equally likely, so a shuffle gives the order."""
    owner = np.repeat(np.arange(count), rng.poisson(factor * duration, count))
    rng.shuffle(owner)
    partner = rng.integers(0, count - 1, len(owner))
    partner += partner >= owner
    return owner, partner


def count_participations(factor, blind=False, duration=800.0):
    i, j = draw_pairs(N_fixed, duration, factor)
    chance = true_rate[i] if blind else pair_acc[i, j]
    hit = rng.random(len(i)) < chance
    total = (np.bincount(i[hit], minlength=N_fixed)
             + np.bincount(j[hit], minlength=N_fixed))
    return total / duration


by_speed = np.argsort(np.linalg.norm(k_fixed, axis=1))
groups = {"slowest quarter": by_speed[:N_fixed // 4],
          "fastest quarter": by_speed[-(N_fixed // 4):]}
full_count = count_participations(1.0)
half_count = count_participations(0.5)
blind_count = count_participations(0.5, blind=True)
rates = {}
for name, members in groups.items():
    row = [a[members].mean() for a in
           (true_rate, full_count, half_count, blind_count)]
    rates[name] = row
    assert abs(row[1] / row[0] - 2) < 0.04
    assert abs(row[2] / row[0] - 1) < 0.03
    assert abs(row[3] / ((row[0] + true_rate.mean()) / 2) - 1) < 0.03
    assert abs(row[3] / row[0] - 1) > 0.05      # blind partner: not cured


# ---- Full dynamics, event by event
def evolve(k, duration, factor, update_partner=True):
    i_all, j_all = draw_pairs(len(k), duration, factor)
    size = len(i_all)
    x, y, z = k.T.tolist()
    sqrt, cos, sin = math.sqrt, math.cos, math.sin
    for i, j, u, r, phi in zip(i_all.tolist(), j_all.tolist(),
                               rng.random(size).tolist(),
                               rng.random(size).tolist(),
                               (2 * math.pi * rng.random(size)).tolist()):
        gx, gy, gz = x[i] - x[j], y[i] - y[j], z[i] - z[j]
        g2 = gx * gx + gy * gy + gz * gz
        g = sqrt(g2)
        if u * (1 + g2) >= 2 * g:
            continue
        c = 1 - 2 * r / (1 + g2 * (1 - r))      # screened Coulomb angle
        s = sqrt(max(0.0, 1 - c * c))
        a, b = s * cos(phi), s * sin(phi)
        gp = sqrt(gx * gx + gy * gy)
        dx = 0.5 * (gx * (c - 1) + (gx * gz * a - g * gy * b) / gp)
        dy = 0.5 * (gy * (c - 1) + (gy * gz * a + g * gx * b) / gp)
        dz = 0.5 * (gz * (c - 1) - gp * a)
        x[i] += dx
        y[i] += dy
        z[i] += dz
        if update_partner:
            x[j] -= dx
            y[j] -= dy
            z[j] -= dz
    return np.array([x, y, z]).T


axis_sigma = sigma * np.sqrt(np.array([T_x, T_perp, T_perp]) / T_mean)


def anisotropic_gas(count):
    k = rng.normal(size=(count, 3))
    k -= k.mean(axis=0)
    return k / k.std(axis=0) * axis_sigma


def anisotropy(k):
    """T_x - (T_y + T_z)/2 in kelvin."""
    q = (k**2).mean(axis=0)
    return T_mean / sigma**2 * (q[0] - (q[1] + q[2]) / 2)


start = anisotropic_gas(40000)
A0 = anisotropy(start)
half_10 = evolve(start, 10.0, 0.5)
half_20 = evolve(half_10, 10.0, 0.5)
full_5 = evolve(start, 5.0, 1.0)
full_10 = evolve(full_5, 5.0, 1.0)
A_h10, A_h20 = anisotropy(half_10), anisotropy(half_20)
A_f5, A_f10 = anisotropy(full_5), anisotropy(full_10)
for final in (half_20, full_10):
    assert abs((final**2).sum() / (start**2).sum() - 1) < 1e-9
    assert np.abs(final.mean(axis=0)).max() < 1e-9
# sampling error of each anisotropy is several kelvin
assert abs(A_f5 - A_h10) < 30 and abs(A_f10 - A_h20) < 35
assert A_h10 - A_f10 > 40

# ---- Initial decay rate from the one-electron Boltzmann equation
node, weight = np.polynomial.legendre.leggauss(100)
sx, sp = math.sqrt(2) * axis_sigma[0], math.sqrt(2) * axis_sigma[1]
gx = 4 * sx * (node + 1)
gr = 4 * sp * (node + 1)
wx = 4 * sx * weight * 2 * np.exp(-gx**2 / (2 * sx**2)) \
    / (math.sqrt(2 * math.pi) * sx)
wr = 4 * sp * weight * gr / sp**2 * np.exp(-gr**2 / (2 * sp**2))
GX, GR = np.meshgrid(gx, gr, indexing="ij")
G2 = GX**2 + GR**2
xn, xw = np.polynomial.legendre.leggauss(200)
top = np.zeros_like(G2)
bottom = np.zeros_like(G2)
for h, w in zip((xn + 1) / 2, xw / 2):          # h = (1 - cos(theta))/2
    density_angle = w / (1 + G2 * h)**2
    top += density_angle * 4 * h * (1 - h)
    bottom += density_angle
integrand = acceptance(np.sqrt(G2)) * top / bottom * (GX**2 - GR**2 / 2)
A_start_k = axis_sigma[0]**2 - axis_sigma[1]**2
decay_theory = 3 / 8 * (wx @ integrand @ wr) / A_start_k
decay_half = math.log(A0 / A_h10) / 10
decay_full = math.log(A0 / A_f5) / 5
# statistical error near 5 %, plus curvature over the finite interval
assert abs(decay_half / decay_theory - 1) < 0.22
assert abs(decay_full / decay_theory - 2) < 0.44

# ---- Full rate, only the initiator updated: many small ensembles
small_N, copies = 200, 100
energy_change, A_single = [], []
for _ in range(copies):
    first = anisotropic_gas(small_N)
    last = evolve(first, 10.0, 1.0, update_partner=False)
    energy_change.append((last**2).sum() / (first**2).sum() - 1)
    A_single.append(anisotropy(last))
energy_change = np.array(energy_change)
energy_rms = math.sqrt((energy_change**2).mean())
energy_sem = energy_change.std(ddof=1) / math.sqrt(copies)
A_single_mean = np.mean(A_single)
A_single_sem = np.std(A_single, ddof=1) / math.sqrt(copies)
assert abs(energy_change.mean()) < 4 * energy_sem
assert energy_rms > 1e-3
assert abs(A_single_mean - A_h10) < 4 * A_single_sem + 15

# ---- Competition with replacement by electrons from an anisotropic source
# Short runs of few electrons: each mean has a sampling error of 10 to 20 K or so.
# Much larger runs settle near 497 K (half rate) and 424 K (full rate), so the
# shift is about 73 K; the runs here show only its sign and rough size.
replace_rate = 3.0                              # 1/ps
step, burn_steps, all_steps = 2.0, 25, 75


def steady_anisotropy(factor):
    k = anisotropic_gas(4000)
    chance = 1 - math.exp(-replace_rate / R * step)
    record = []
    for number in range(all_steps):
        k = evolve(k, step, factor)
        new = rng.random(len(k)) < chance
        k[new] = rng.normal(size=(new.sum(), 3)) * axis_sigma
        if number >= burn_steps:
            record.append(anisotropy(k))
    return np.mean(record)


steady_half = steady_anisotropy(0.5)
steady_full = steady_anisotropy(1.0)
assert steady_half - steady_full > 20

# ---- Sizes of neglected effects
N_c = 2 * (m * kT / (2 * math.pi * sc.hbar**2))**1.5
occupation = n / N_c * np.exp(-(k_fixed**2).sum(axis=1) / (2 * sigma**2))
# in equilibrium the final states of collisions are distributed as the initial
blocking = 2 * (pair_acc @ occupation).sum() / pair_acc.sum()
G_typ = (pair_acc * distance).sum() / pair_acc.sum()
direct = quad(lambda c: 1 / (1 + G_typ**2 * (1 - c) / 2)**2,
              -1, 1, limit=200)[0]
crossed = quad(lambda c: 1 / ((1 + G_typ**2 * (1 - c) / 2)
                              * (1 + G_typ**2 * (1 + c) / 2)),
               -1, 1, limit=200)[0]
exchange = 0.5 * crossed / direct               # half the pairs: equal spins


def partial_wave_ratio(strength, k, h=0.01, r_end=16.0, l_max=42):
    """Total cross-section of strength*exp(-r)/r divided by its Born value."""
    steps = int(round(r_end / h))
    back = steps - max(1, int(round(1.5 / (k * h))))
    r = h * np.arange(1, steps + 1)
    total = 0.0
    for l in range(l_max + 1):
        f = l * (l + 1) / r**2 + strength * np.exp(-r) / r - k**2
        t = (h * h / 12 * f).tolist()
        first = max(1, 2 * l) - 1

        def series(q):
            return (1 + strength * q / (2 * (l + 1))
                    - k**2 * q**2 / (2 * (2 * l + 3)))
        u = [0.0] * steps
        u[first] = 1.0
        u[first + 1] = ((r[first + 1] / r[first])**(l + 1)
                        * series(r[first + 1]) / series(r[first]))
        for p in range(first + 1, steps - 1):
            u[p + 1] = ((2 + 10 * t[p]) * u[p]
                        - (1 - t[p - 1]) * u[p - 1]) / (1 - t[p + 1])
        r1, r2 = r[back - 1], r[-1]
        q = (u[back - 1] / r1) / (u[-1] / r2)
        tan_delta = ((spherical_jn(l, k * r1) - q * spherical_jn(l, k * r2))
                     / (spherical_yn(l, k * r1) - q * spherical_yn(l, k * r2)))
        total += (2 * l + 1) * tan_delta**2 / (1 + tan_delta**2)
    born = 4 * math.pi * strength**2 / (1 + 4 * k**2)
    return 4 * math.pi / k**2 * total / born


coupling = m * sc.e**2 / (4 * math.pi * eps * sc.hbar**2) / beta
assert abs(partial_wave_ratio(0.02, G_typ / 2) - 1) < 0.03   # Born limit
born_ratio = partial_wave_ratio(coupling, G_typ / 2)

gap_eV, valley_eV, valley_mass, phonon_eV, eps_inf = 1.42, 0.29, 0.56, 0.036, 10.9
E_mean = 1.5 * kT / sc.e
nonparabolic = (1 - mass_ratio)**2 / gap_eV * E_mean
weight_L = (valley_mass / mass_ratio)**1.5 * math.exp(-valley_eV * sc.e / kT)
share_L = weight_L / (1 + weight_L)
omega = phonon_eV * sc.e / sc.hbar
froehlich = (sc.e**2 / (4 * math.pi * sc.epsilon_0 * sc.hbar)
             * (1 / eps_inf - 1 / eps_r) * math.sqrt(m / (2 * sc.hbar * omega)))
n_ph = 1 / math.expm1(phonon_eV * sc.e / (sc.k * T_lattice))
ratio_E = E_mean / phonon_eV
phonon_rate = 2 * froehlich * omega / math.sqrt(ratio_E) * 1e-12 * (
    (n_ph + 1) * math.asinh(math.sqrt(ratio_E - 1))
    + n_ph * math.asinh(math.sqrt(ratio_E)))
debye_number = 4 / 3 * math.pi * n / beta**3
plasmon_meV = 1e3 * sc.hbar * math.sqrt(n * sc.e**2 / (eps * m)) / sc.e

print(f"Inputs: m/m0 = {mass_ratio}, eps_r = {eps_r}, n = {density_cm3:.1e} cm^-3")
print(f"Temperatures: mean {T_mean:.0f} K, x {T_x:.0f} K, y and z {T_perp:.0f} K,"
      f" lattice {T_lattice:.0f} K")
print(f"Debye length 1/beta = {1e9 / beta:.2f} nm")
print(f"Thermal wave vector per axis / beta = {sigma:.3f}")
print(f"Largest pair coefficient K_max = {K_max * 1e6:.3e} cm^3/s")
print(f"Upper bound of the rate R = {R:.2f} 1/ps")
print(f"Mean acceptance (Maxwellian quadrature) = {mean_acc:.4f}")
print(f"Mean physical collision rate = {R * mean_acc:.2f} 1/ps")
print(f"Fixed ensemble: {N_fixed} electrons, mean rate "
      f"{R * true_rate.mean():.2f} 1/ps")
for name, row in rates.items():
    print(f"{name}: partner sum {R * row[0]:.2f} 1/ps")
    print(f"  full rate, both updated: {R * row[1]:.2f} 1/ps,"
          f" ratio {row[1] / row[0]:.3f}")
    print(f"  half rate, both updated: {R * row[2]:.2f} 1/ps,"
          f" ratio {row[2] / row[0]:.3f}")
    print(f"  half rate, blind partner: {R * row[3]:.2f} 1/ps,"
          f" ratio {row[3] / row[0]:.3f}")
print(f"Relaxation run: {len(start)} electrons, initial anisotropy {A0:.1f} K")
print(f"Half rate: {A_h10:.1f} K at {10 / R:.4f} ps, {A_h20:.1f} K at {20 / R:.4f} ps")
print(f"Full rate: {A_f5:.1f} K at {5 / R:.4f} ps, {A_f10:.1f} K at {10 / R:.4f} ps")
print(f"Initial decay rate, Boltzmann quadrature = {R * decay_theory:.3f} 1/ps")
print(f"Decay rate, half-rate run = {R * decay_half:.3f} 1/ps,"
      f" ratio {decay_half / decay_theory:.2f}")
print(f"Decay rate, full-rate run = {R * decay_full:.3f} 1/ps,"
      f" ratio {decay_full / decay_theory:.2f}")
print(f"Single update: {copies} ensembles of {small_N} electrons, {10 / R:.4f} ps")
print(f"  anisotropy = {A_single_mean:.1f} K, standard error {A_single_sem:.1f} K")
print(f"  total energy change: mean {100 * energy_change.mean():.2f} %,"
      f" standard error {100 * energy_sem:.2f} %, rms {100 * energy_rms:.2f} %")
energy_error = abs((half_20**2).sum() / (start**2).sum() - 1)
print(f"Both updated: relative energy error = {energy_error:.1e}")
print(f"Source replacement rate = {replace_rate:.1f} 1/ps")
print(f"Anisotropy with source, mean of a short noisy run, half rate = {steady_half:.0f} K")
print(f"Anisotropy with source, mean of a short noisy run, full rate = {steady_full:.0f} K")
print("Neglected effects (rough material values):")
print(f"  Pauli blocking of the rate, first order = {100 * blocking:.1f} %")
print(f"  collision-weighted mean G/beta = {G_typ:.2f}")
print(f"  exchange reduction at that G = {100 * exchange:.1f} %")
print(f"  partial-wave / Born cross-section at that G = {born_ratio:.3f}")
print(f"  nonparabolicity alpha*E at E = {1e3 * E_mean:.1f} meV: {nonparabolic:.3f}")
print(f"  equilibrium share in satellite valleys = {100 * share_L:.1f} %")
print(f"  inputs: gap {gap_eV} eV, valley offset {valley_eV} eV,"
      f" valley mass {valley_mass} m0")
print(f"  unscreened polar-optical phonon rate at mean energy = {phonon_rate:.2f} 1/ps")
print(f"  inputs: phonon {1e3 * phonon_eV:.0f} meV, eps_inf {eps_inf}")
print(f"  electrons in a Debye sphere = {debye_number:.2f}")
print(f"  plasmon energy = {plasmon_meV:.1f} meV, kT = {1e3 * kT / sc.e:.1f} meV")
print("OK")
```

Running it gives:

```
Inputs: m/m0 = 0.067, eps_r = 12.9, n = 1.0e+17 cm^-3
Temperatures: mean 600 K, x 1000 K, y and z 400 K, lattice 300 K
Debye length 1/beta = 19.20 nm
Thermal wave vector per axis / beta = 4.094
Largest pair coefficient K_max = 7.401e-04 cm^3/s
Upper bound of the rate R = 74.01 1/ps
Mean acceptance (Maxwellian quadrature) = 0.2604
Mean physical collision rate = 19.28 1/ps
Fixed ensemble: 1500 electrons, mean rate 19.28 1/ps
slowest quarter: partner sum 24.02 1/ps
  full rate, both updated: 48.13 1/ps, ratio 2.004
  half rate, both updated: 24.00 1/ps, ratio 0.999
  half rate, blind partner: 21.74 1/ps, ratio 0.905
fastest quarter: partner sum 14.10 1/ps
  full rate, both updated: 28.13 1/ps, ratio 1.996
  half rate, both updated: 14.13 1/ps, ratio 1.002
  half rate, blind partner: 16.59 1/ps, ratio 1.177
Relaxation run: 40000 electrons, initial anisotropy 600.0 K
Half rate: 550.5 K at 0.1351 ps, 507.8 K at 0.2702 ps
Full rate: 551.4 K at 0.0676 ps, 507.5 K at 0.1351 ps
Initial decay rate, Boltzmann quadrature = 0.638 1/ps
Decay rate, half-rate run = 0.637 1/ps, ratio 1.00
Decay rate, full-rate run = 1.251 1/ps, ratio 1.96
Single update: 100 ensembles of 200 electrons, 0.1351 ps
  anisotropy = 551.3 K, standard error 4.0 K
  total energy change: mean 0.02 %, standard error 0.22 %, rms 2.17 %
Both updated: relative energy error = 1.1e-16
Source replacement rate = 3.0 1/ps
Anisotropy with source, mean of a short noisy run, half rate = 530 K
Anisotropy with source, mean of a short noisy run, full rate = 433 K
Neglected effects (rough material values):
  Pauli blocking of the rate, first order = 6.6 %
  collision-weighted mean G/beta = 7.49
  exchange reduction at that G = 7.1 %
  partial-wave / Born cross-section at that G = 0.910
  nonparabolicity alpha*E at E = 77.6 meV: 0.048
  equilibrium share in satellite valleys = 8.1 %
  inputs: gap 1.42 eV, valley offset 0.29 eV, valley mass 0.56 m0
  unscreened polar-optical phonon rate at mean energy = 8.70 1/ps
  inputs: phonon 36 meV, eps_inf 10.9
  electrons in a Debye sphere = 2.96
  plasmon energy = 12.6 meV, kT = 51.7 meV
OK
```
